# Van der Pauw errors from a contact inside a disk's edge: verification in Python

```python
"""Van der Pauw errors for a disk with one point contact inside its edge.

Result under test (disk radius a, contact a distance d inside, delta = d/a):
  sheet resistance ratio = 1 + ln((1+eps/4)/(1+eps/2))/(2 ln 2),
                           eps = delta^2/(1-delta)       (quadratic error,
                                                          at zero field)
  Hall resistance ratio  = 1/2 + (2/pi) arctan(1-delta)  (linear error)
Contacts A, B, C, D stand at 0, 90, 180, 270 degrees unless stated.
Field law: E = R J + Rxy z x J, R sheet resistance, Rxy Hall resistance.
The independent side is a finite-volume solution of current conservation
with the full conductivity tensor on a polar grid, uniform in ln r and angle.
In the grid solution R = 1 and the injected current is 1.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy import constants as const

pi = np.pi
N_ANGLE = 200                 # grid points around the disk
N_RING = 200                  # rings; the innermost has r/a = exp(-2 pi)
STEP = 2 * pi / N_ANGLE       # grid step in angle and in ln r


# ---------- derived formulas ----------
def sheet_ratio(delta):
    eps = delta**2 / (1 - delta)
    return 1 + np.log((1 + eps / 4) / (1 + eps / 2)) / (2 * np.log(2))


def hall_ratio(delta):
    return 0.5 + 2 / pi * np.arctan(1 - delta)


# ---------- finite-volume solution ----------
def node(contact):
    """Contact = (rings inside the edge, angular index)."""
    ring, angle = contact
    return ring * N_ANGLE + angle % N_ANGLE


def factorize(beta, metal=()):
    """Factorized conservation matrix; beta = Rxy/R, metal = shorted nodes."""
    sigma_d = 1 / (1 + beta**2)
    sigma_h = beta / (1 + beta**2)
    shift = sp.csr_matrix(np.roll(np.eye(N_ANGLE), 1, axis=1))
    around = 2 * sp.identity(N_ANGLE) - shift - shift.T
    slope = (shift - shift.T) / 2
    n_r = N_RING + 1
    weight = np.ones(n_r)
    weight[[0, -1]] = 0.5      # half cells at both ends
    diagonal = 2 * np.ones(n_r)
    diagonal[[0, -1]] = 1
    radial = sp.diags([-np.ones(n_r - 1), diagonal, -np.ones(n_r - 1)],
                      [-1, 0, 1])
    edge = np.zeros(n_r)
    edge[0] = 1                # Hall currents cancel except in edge cells
    matrix = sigma_d * (sp.kron(sp.diags(weight), around)
                        + sp.kron(radial, sp.identity(N_ANGLE)))
    matrix = (matrix + sigma_h * sp.kron(sp.diags(edge), slope)).tolil()
    matrix[-1, -1] += 1        # ground; carries no current
    for i, j in zip(metal[:-1], metal[1:]):
        matrix[i, i] += 1e6
        matrix[j, j] += 1e6
        matrix[i, j] -= 1e6
        matrix[j, i] -= 1e6
    return splu(matrix.tocsc(), permc_spec="MMD_AT_PLUS_A")


def voltage(lu, source, sink, plus, minus):
    current = np.zeros((N_RING + 1) * N_ANGLE)
    current[node(source)] += 1
    current[node(sink)] -= 1
    potential = lu.solve(current)
    return potential[node(plus)] - potential[node(minus)]


def sheet_measured(lu, A, B, C, D):
    r1 = voltage(lu, A, B, D, C)
    r2 = voltage(lu, B, C, A, D)
    return brentq(lambda R: np.exp(-pi * r1 / R) + np.exp(-pi * r2 / R) - 1,
                  0.1, 10)


BETA = 0.2
lu_zero = factorize(0.0)
lu_plus = factorize(BETA)
lu_minus = factorize(-BETA)


def hall_measured(A, B, C, D, up=lu_plus, down=lu_minus):
    """Field-odd part of (V_B - V_D)/I for current A to C, over Rxy."""
    return (voltage(up, A, C, B, D) - voltage(down, A, C, B, D)) / (2 * BETA)


A, B, C, D = (0, 0), (0, 50), (0, 100), (0, 150)
sheet_0 = sheet_measured(lu_zero, A, B, C, D)
hall_0 = hall_measured(A, B, C, D)
assert abs(sheet_0 - 1) < 2e-3      # grid error of order (step/chord)^2
assert abs(hall_0 - 1) < 2e-3

# one displaced contact: sheet, Hall with voltage or current contact displaced
grid_rows = []
for rings in (3, 8, 20):
    delta = 1 - np.exp(-rings * STEP)
    sheet_err = sheet_measured(lu_zero, (rings, 0), B, C, D) / sheet_0 - 1
    hall_v = hall_measured(A, (rings, 50), C, D) / hall_0 - 1
    hall_i = hall_measured((rings, 0), B, C, D) / hall_0 - 1
    assert abs(sheet_err / (sheet_ratio(delta) - 1) - 1) < 0.02
    assert abs(hall_v / (hall_ratio(delta) - 1) - 1) < 0.02
    assert abs(hall_i / (hall_ratio(delta) - 1) - 1) < 0.02
    grid_rows.append((delta, sheet_err, sheet_ratio(delta) - 1,
                      hall_v, hall_i, hall_ratio(delta) - 1))

# unequal angles: general quadratic law and lost-current angle law
rings = 3
delta = 1 - np.exp(-rings * STEP)
eps = delta**2 / (1 - delta)
a2, b2, c2, d2 = (0, 0), (0, 36), (0, 95), (0, 150)
zA, zB, zC, zD = [np.exp(1j * STEP * c[1]) for c in (a2, b2, c2, d2)]
p = abs(zA - zD) * abs(zB - zC) / (abs(zA - zC) * abs(zB - zD))
q = 1 - p
general_formula = (-eps / 2 * p * q * abs(zB - zD)**2
                   / (abs(zA - zB)**2 * abs(zA - zD)**2
                      * (-p * np.log(p) - q * np.log(q))))
general_grid = (sheet_measured(lu_zero, (rings, 0), b2, c2, d2)
                / sheet_measured(lu_zero, a2, b2, c2, d2) - 1)
assert abs(general_grid / general_formula - 1) < 0.03  # next order in eps


def seen_angle(point):
    return abs(np.angle((zA - point) / (zC - point)))


lost_formula = (seen_angle((1 - delta) * zB) - seen_angle(zB)) / pi
lost_grid = (hall_measured(a2, b2, c2, d2)
             - hall_measured(a2, (rings, 36), c2, d2))
assert abs(lost_grid / lost_formula - 1) < 0.03

# four equally displaced contacts: leading errors add (sheet: at zero field)
four = [(rings, c[1]) for c in (A, B, C, D)]
sheet_four = sheet_measured(lu_zero, *four) / sheet_0 - 1
hall_four = hall_measured(*four) / hall_0 - 1
sheet_sum = 4 * (sheet_ratio(delta) - 1)
hall_sum = 4 * (hall_ratio(delta) - 1)
assert abs(sheet_four / sheet_sum - 1) < 0.05   # higher orders in delta
assert abs(hall_four / hall_sum - 1) < 0.05

# metal finger from the edge inward at B; length measured in ln r
finger_rings = 12
finger = [node((k, 50)) for k in range(finger_rings + 1)]
finger_grid = hall_measured(A, B, C, D, factorize(BETA, finger),
                            factorize(-BETA, finger)) / hall_0 - 1
finger_formula = -2 * finger_rings * STEP / pi**2
# the grid end of the finger is uncertain by a fraction of one cell in 12,
# and the formula, leading order in length and field, is itself off by 2-3 %
# of the error here, so a closer match is partly accidental
assert abs(finger_grid / finger_formula - 1) < 0.10

# zero-field offset from an angular misplacement of B by one grid step
offset_grid = abs(voltage(lu_zero, A, C, (0, 51), D))
assert abs(offset_grid / (STEP / pi) - 1) < 0.01

# small-displacement expansions
for x in (0.02, 0.05):
    assert abs(hall_ratio(x) - (1 - x / pi - x**2 / (2 * pi))) < 0.1 * x**3
    assert abs(sheet_ratio(x) - (1 - x**2 / (8 * np.log(2)))) < 0.3 * x**3

# ---------- worked example ----------
radius_um, inset_um = 10.0, 0.5
density_cm2, mobility_cm2, field_T = 5e12, 50.0, 1.0
mass_ratio, degeneracy, temperature = 0.5, 4, 300.0
finger_um, tilt_deg = 1.0, 1.0
e = const.e
density, mobility = density_cm2 * 1e4, mobility_cm2 * 1e-4
R_sheet = 1 / (density * e * mobility)
R_hall = field_T / (density * e)
x = inset_um / radius_um
fs, fh = sheet_ratio(x), hall_ratio(x)
limit_hall = radius_um * brentq(lambda t: hall_ratio(t) - 0.99, 1e-6, 0.9)
limit_sheet = radius_um * brentq(lambda t: sheet_ratio(t) - 0.99, 1e-6, 0.9)

mass = mass_ratio * const.m_e
kT = const.k * temperature
states = degeneracy * mass * kT / (2 * pi * const.hbar**2)
eta = np.log(np.expm1(density / states))      # Fermi level over kT


def moment(power):
    """Integral of u^power times minus the Fermi function's derivative."""
    return quad(lambda u: u**power / (4 * np.cosh((u - eta) / 2)**2), 0, 60)[0]


hall_factor = moment(3) * moment(1) / moment(2)**2   # time ~ energy
free_path_nm = np.sqrt(2 * kT / mass) * mobility * mass / e * 1e9
assert free_path_nm < 0.1 * inset_um * 1e3           # diffusive transport

print("GRID TEST, one displaced contact (errors in %)")
print("delta | sheet grid, formula | Hall grid V, grid I, formula")
for row in grid_rows:
    print(f"{row[0]:.4f} | " + " ".join(f"{100*v:.4f}" for v in row[1:3])
          + " | " + " ".join(f"{100*v:.3f}" for v in row[3:]))
print(f"unequal angles: {', '.join(f'{c[1]*1.8:.1f}' for c in (a2,b2,c2,d2))}"
      f" deg, delta = {delta:.4f}")
print(f"  sheet error grid, formula: {100*general_grid:.4f},"
      f" {100*general_formula:.4f} %")
print(f"  Hall current lost grid, formula: {100*lost_grid:.3f},"
      f" {100*lost_formula:.3f} %")
print(f"four displaced, delta = {delta:.4f}")
print(f"  sheet error grid, sum of four: {100*sheet_four:.4f},"
      f" {100*sheet_sum:.4f} %")
print(f"  Hall error grid, sum of four: {100*hall_four:.3f},"
      f" {100*hall_sum:.3f} %")
print(f"metal finger Hall error grid, formula: {100*finger_grid:.2f},"
      f" {100*finger_formula:.2f} %")
print("EXAMPLE")
print(f"disk radius {radius_um:.1f} um, contact inset {inset_um:.2f} um,"
      f" delta = {x:.3f}")
print(f"density {density_cm2:.2e} cm^-2, mobility {mobility_cm2:.1f} cm2/Vs")
print(f"field {field_T:.1f} T, temperature {temperature:.0f} K,"
      f" mass {mass_ratio:.2f} m_e, degeneracy {degeneracy}")
print(f"true sheet resistance: {R_sheet:.1f} ohm per square")
print(f"apparent sheet resistance at zero field: {R_sheet*fs:.1f} ohm per square")
print(f"sheet error at zero field: {100*(fs-1):.4f} %,"
      f" leading estimate {-100*x**2/(8*np.log(2)):.4f} %")
print(f"true Hall resistance: {R_hall:.2f} ohm")
print(f"apparent Hall resistance: {R_hall*fh:.2f} ohm")
print(f"Hall error: {100*(fh-1):.3f} %, leading estimate {-100*x/pi:.3f} %")
print(f"apparent density: {density_cm2/fh:.4e} cm^-2")
print(f"apparent mobility: {mobility_cm2*fh/fs:.3f} cm2/Vs,"
      f" error {100*(fh/fs-1):.3f} %")
print(f"ratio of Hall error to sheet error: {(fh-1)/(fs-1):.1f}")
print("inset (um) | sheet error (%) | Hall error (%)")
for inset in (0.25, 0.5, 1.0, 2.0):
    t = inset / radius_um
    print(f"{inset:.2f} | {100*(sheet_ratio(t)-1):.4f}"
          f" | {100*(hall_ratio(t)-1):.3f}")
print(f"inset for 1 % Hall error: {limit_hall:.3f} um")
print(f"inset for 1 % sheet error: {limit_sheet:.3f} um")
print("NEGLECTED EFFECTS")
print(f"metal finger {finger_um:.1f} um long, no contact resistance, Hall error to first order in length/radius:"
      f" {-200*finger_um/(pi**2*radius_um):.2f} %")
print(f"offset from {tilt_deg:.1f} deg misplacement:"
      f" {R_sheet*np.radians(tilt_deg)/pi:.1f} ohm")
print(f"Rxy/R: {R_hall/R_sheet:.4f}")
print(f"mean free path (thermal speed): {free_path_nm:.2f} nm")
print(f"Fermi level above band edge: {eta:.3f} kT")
print(f"Hall factor, scattering time ~ energy: {hall_factor:.3f}")
print("all tests passed")
```

Printed output:

```
GRID TEST, one displaced contact (errors in %)
delta | sheet grid, formula | Hall grid V, grid I, formula
0.0899 | -0.1599 -0.1598 | -2.997 -2.997 -2.996
0.2222 | -1.1193 -1.1185 | -7.920 -7.920 -7.917
0.4665 | -6.3880 -6.3848 | -18.806 -18.806 -18.801
unequal angles: 0.0, 64.8, 171.0, 270.0 deg, delta = 0.0899
  sheet error grid, formula: -0.2631, -0.2639 %
  Hall current lost grid, formula: 3.484, 3.482 %
four displaced, delta = 0.0899
  sheet error grid, sum of four: -0.6346, -0.6391 %
  Hall error grid, sum of four: -11.934, -11.982 %
metal finger Hall error grid, formula: -7.60, -7.64 %
EXAMPLE
disk radius 10.0 um, contact inset 0.50 um, delta = 0.050
density 5.00e+12 cm^-2, mobility 50.0 cm2/Vs
field 1.0 T, temperature 300 K, mass 0.50 m_e, degeneracy 4
true sheet resistance: 24966.0 ohm per square
apparent sheet resistance at zero field: 24954.2 ohm per square
sheet error at zero field: -0.0474 %, leading estimate -0.0451 %
true Hall resistance: 124.83 ohm
apparent Hall resistance: 122.79 ohm
Hall error: -1.632 %, leading estimate -1.592 %
apparent density: 5.0830e+12 cm^-2
apparent mobility: 49.207 cm2/Vs, error -1.585 %
ratio of Hall error to sheet error: 34.4
inset (um) | sheet error (%) | Hall error (%)
0.25 | -0.0116 | -0.806
0.50 | -0.0474 | -1.632
1.00 | -0.1995 | -3.348
2.00 | -0.8851 | -7.045
inset for 1 % Hall error: 0.309 um
inset for 1 % sheet error: 2.113 um
NEGLECTED EFFECTS
metal finger 1.0 um long, no contact resistance, Hall error to first order in length/radius: -2.03 %
offset from 1.0 deg misplacement: 138.7 ohm
Rxy/R: 0.0050
mean free path (thermal speed): 1.92 nm
Fermi level above band edge: -0.530 kT
Hall factor, scattering time ~ energy: 1.420
all tests passed
```
